**Edge band of a zigzag phosphorene ribbon from direct diagonalization**

With in-chain hopping $t_1$, interchain hopping $t_2$ and edge period $a$, a zero-energy edge state exists where $r=|2t_1\cos(ka/2)/t_2|<1$, and hence at every $k$ if $|t_2|>2|t_1|$. The program builds ribbons from three-dimensional atomic positions, identifies bonds geometrically and diagonalizes the resulting Hamiltonian. It asserts the predicted edge amplitudes and weights, the bound and leading law for the splitting, the absence of a third level in the bulk gap of the narrow ribbon, and the behaviour on both sides of the threshold and at it. It also asserts that the band disappears in the two-hopping model when each edge atom is capped by a partner with the same on-site energy, bonded through $t_2$, and checks the first-order effects of the hopping $t_4$, an edge potential and a perpendicular field. For 46 chains with $t_1=-1.20$ eV and $t_2=3.70$ eV, the edge pair lies within $5\times10^{-9}$ eV of zero at all sampled wave numbers, inside a bulk gap of 2.60 eV. With the values chosen here for $t_3$, $t_4$ and $t_5$, the band has a width of 0.29 eV and stays detached from the other levels. Neither result is general: the program omits the hopping $t'$ between same-sublattice neighbours 0.33 nm apart along the edge, which adds $2t'\cos ka$ to every level and can widen the band until its top reaches the energy of the conduction bottom. The mean-field spin splitting printed for an assumed repulsion of 1 eV, computed from two-hopping weights, exceeds the five-hopping width of 0.29 eV.

## Numerical check

```python
"""Zero-energy edge band of a zigzag phosphorene ribbon.

Result under test: with in-chain hopping t1 and interchain hopping t2, an edge
state at E = 0 exists where r = |2 t1 cos(k a/2) / t2| < 1, hence at every k
if |t2| > 2|t1|. Its weight on chain n = 1, 2, ... is (1-r^2) r^(2n-2).
Ribbons are built from 3D atomic positions and diagonalized; the formulas
are compared with those spectra. Energies in eV, lengths in nm.
t3, t4, t5 are longer hoppings, used only to size part of what is neglected.
"""
import numpy as np
from scipy import constants as const

# Rough typical geometry of phosphorene
period = 0.33        # repeat length a along the zigzag edge
chain_step = 0.22    # distance between neighbouring chains, in plane
chain_width = 0.15   # in-plane width of one zigzag chain
height = 0.21        # separation of the two sublayers

# Rough typical hoppings
t1, t2, t3, t4, t5 = -1.2, 3.7, -0.2, -0.1, -0.05
two_hop = {"t1": t1, "t2": t2}
five_hop = {"t1": t1, "t2": t2, "t3": t3, "t4": t4, "t5": t5}

# Absolute bond vectors (along edge, across ribbon, vertical)
bond_vectors = {
    "t1": (period / 2, chain_width, 0.0),
    "t2": (0.0, chain_step - chain_width, height),
    "t3": (period / 2, 2 * chain_step - chain_width, 0.0),
    "t4": (period / 2, chain_step, height),
    "t5": (0.0, chain_step + chain_width, height),
}


def make_atoms(n_chains):
    """Atoms ordered A1, B1, A2, B2, ...; both edges are zigzag."""
    atoms = []
    for n in range(n_chains):
        z = height / 2 if n % 2 == 0 else -height / 2
        atoms.append((period / 2 * (n % 2), chain_step * n, z))
        atoms.append((period / 2 * ((n + 1) % 2),
                      chain_step * n + chain_width, z))
    return np.array(atoms)


def hamiltonian(atoms, hops, ka):
    """Bloch Hamiltonian from geometrically identified bonds."""
    matrix = np.zeros((len(atoms), len(atoms)), dtype=complex)
    for image in (-1, 0, 1):
        delta = atoms[None, :, :] - atoms[:, None, :]
        delta[:, :, 0] += image * period
        phase = np.exp(1j * ka * delta[:, :, 0] / period)
        for name, value in hops.items():
            mismatch = np.abs(np.abs(delta) - np.array(bond_vectors[name]))
            matrix += value * np.all(mismatch < 1e-6, axis=2) * phase
    return matrix


def levels(atoms, hops, ka):
    return np.linalg.eigvalsh(hamiltonian(atoms, hops, ka))


def chain_hop(ka, hop=t1):
    return 2 * hop * np.cos(ka / 2)


n_wide, n_narrow = 46, 12
wide, narrow = make_atoms(n_wide), make_atoms(n_narrow)
ka_grid = -np.pi + 2 * np.pi * np.arange(72) / 72
i_zero = int(np.argmin(np.abs(ka_grid)))
r0 = abs(chain_hop(0.0) / t2)

# Each atom must have two t1 bonds and one t2 bond away from the edges
bond_count = hamiltonian(wide, {"t1": 1.0}, 0.0).real.sum(axis=1)
assert np.allclose(bond_count, 2)
bond_count = hamiltonian(wide, {"t2": 1.0}, 0.0).real.sum(axis=1)
assert np.allclose(bond_count[1:-1], 1) and np.allclose(bond_count[[0, -1]], 0)

# Wide ribbon: zero band at all k, with the predicted amplitude and weights
weights = []
largest_zero = 0.0
for ka in ka_grid:
    energy, states = np.linalg.eigh(hamiltonian(wide, two_hop, ka))
    pair = states[:, n_wide - 1:n_wide + 1]
    largest_zero = max(largest_zero,
                       np.max(np.abs(energy[n_wide - 1:n_wide + 1])))
    weight = np.sum(np.abs(pair[0::2]) ** 2, axis=1)  # left edge: A atoms
    ratio = chain_hop(ka) / t2
    predicted = (1 - ratio**2) * ratio ** (2 * np.arange(n_wide))
    assert np.allclose(weight, predicted, atol=1e-7)
    projector = pair @ pair.conj().T
    assert abs(projector[2, 0] / projector[0, 0] + ratio) < 1e-7
    weights.append(weight)
weights = np.array(weights)
assert largest_zero < 1e-7

# Narrow ribbon: upper bound on the pair, and no third level in the gap
for ka in ka_grid:
    size = np.sort(np.abs(levels(narrow, two_hop, ka)))
    r = abs(chain_hop(ka) / t2)
    bound = t2 * r**n_narrow * np.sqrt((1 - r**2) / (1 - r**(2 * n_narrow)))
    assert size[1] <= bound + 1e-10
    assert size[2] >= t2 - abs(chain_hop(ka)) - 1e-10

# Leading splitting law at k = 0, where it is largest
pair_energy = {}
for n_chains, atoms in ((n_narrow, narrow), (n_wide, wide)):
    exact = np.min(np.abs(levels(atoms, two_hop, 0.0)))
    estimate = t2 * r0**n_chains * (1 - r0**2)
    assert abs(exact / estimate - 1) < 1e-2
    pair_energy[n_chains] = exact

# Last atom deleted: one exact zero plus bulk levels at quantized angles
for ka in (0.0, 1.1, 2.5):
    g = chain_hop(ka)
    angle = np.pi * np.arange(1, n_wide) / n_wide
    bulk = np.sqrt(g**2 + t2**2 + 2 * g * t2 * np.cos(angle))
    expected = np.sort(np.concatenate((-bulk, [0.0], bulk)))
    assert np.allclose(levels(wide[:-1], two_hop, ka), expected, atol=1e-9)

# Threshold: hopping ratios on both sides of 2, both relative signs
test_atoms = make_atoms(60)
for sign in (1, -1):
    above = {"t1": t1, "t2": sign * 2.3 * abs(t1)}
    assert np.min(np.abs(levels(test_atoms, above, 0.0))) < 1e-2
    for hop_ratio in (1.0, 1.7):
        below = {"t1": t1, "t2": sign * hop_ratio * abs(t1)}
        ka_end = 2 * np.arccos(hop_ratio / 2)
        inside = np.min(np.abs(levels(test_atoms, below, ka_end + 0.25)))
        outside = np.min(np.abs(levels(test_atoms, below, ka_end - 0.25)))
        assert inside < 1e-2 and outside > 0.1

# Marginal ratio 2: power-law level at k = 0
marginal_t2 = 2 * abs(t1)
marginal = np.min(np.abs(levels(wide, {"t1": t1, "t2": marginal_t2}, 0.0)))
marginal_law = 2 * marginal_t2 * np.sin(np.pi / (4 * n_wide + 2))
assert abs(marginal - marginal_law) < 1e-9

# Every edge atom given a t2 partner: the edge band is gone
for ka in ka_grid[::6]:
    lowest = np.min(np.abs(levels(wide[1:-1], two_hop, ka)))
    assert lowest >= t2 - abs(chain_hop(ka)) - 1e-9
capped_lowest = np.min(np.abs(levels(wide[1:-1], two_hop, 0.0)))

# First-order effect of t4, tested with a small value
small_t4 = -1e-3
for ka in (0.0, 1.0, 2.0):
    pair = levels(wide, {**two_hop, "t4": small_t4}, ka)[n_wide-1:n_wide+1]
    law = -8 * t1 * small_t4 / t2 * np.cos(ka / 2) ** 2
    assert abs(pair.mean() / law - 1) < 1e-3

# t3 and t5 without t4 leave the band flat
no_t4 = {name: val for name, val in five_hop.items() if name != "t4"}
flat_residue = max(np.max(np.abs(levels(wide, no_t4, ka)[n_wide-1:n_wide+1]))
                   for ka in ka_grid[::3])
assert flat_residue < 1e-4

# With the five hopping values above, the edge band widens but stays detached
full = np.array([levels(wide, five_hop, ka) for ka in ka_grid])
edge_band = full[:, n_wide - 1:n_wide + 1].mean(axis=1)
valence_top = full[:, n_wide - 2].max()
conduction_bottom = full[:, n_wide + 1].min()
assert full[:, n_wide - 1].min() > valence_top
assert full[:, n_wide].max() < conduction_bottom
full_width = edge_band.max() - edge_band.min()
slope = (np.roll(edge_band, -1) - np.roll(edge_band, 1)) \
    / (2 * (ka_grid[1] - ka_grid[0]))
hbar_ev = const.hbar / const.e
velocity = np.max(np.abs(slope)) * period * 1e-7 / hbar_ev  # cm/s


# Potential on the outermost atoms
def edge_potential_level(potential, ka):
    matrix = hamiltonian(wide, two_hop, ka)
    matrix[0, 0] += potential
    matrix[-1, -1] += potential
    return np.linalg.eigvalsh(matrix)[n_wide - 1:n_wide + 1].mean()


assert abs(edge_potential_level(0.01, 0.0) / (0.01 * (1 - r0**2)) - 1) < 1e-3
edge_potential = 0.2

# Perpendicular gate field; the two edges lie in opposite sublayers
field_mv_cm = 1.0
field = field_mv_cm * 0.1  # V/nm
matrix = hamiltonian(wide, two_hop, 0.0) + np.diag(field * wide[:, 2])
field_shift = np.linalg.eigvalsh(matrix)[n_wide]
field_law = field * height / 2 * (1 - r0**2) / (1 + r0**2)
assert abs(field_shift / field_law - 1) < 1e-2

# Mean-field spin splitting of a fully polarized edge band
repulsion = 1.0
density = weights.mean(axis=0)
assert abs(density[0] - (1 - 2 * (t1 / t2) ** 2)) < 1e-6
splitting = repulsion * weights @ density

thermal = const.k * 300 / const.e
width_wide = np.ptp(wide[:, 1])
width_narrow = np.ptp(narrow[:, 1])
depth = chain_step / (2 * np.log(1 / r0))

print("INPUTS (rough typical values)")
print(f"in-chain hopping t1 = {t1:.2f} eV")
print(f"interchain hopping t2 = {t2:.2f} eV")
print(f"longer hoppings t3, t4, t5 = {t3:.2f}, {t4:.2f}, {t5:.2f} eV")
print(f"edge period a = {period:.2f} nm")
print(f"chain spacing = {chain_step:.2f} nm")
print(f"in-plane chain width = {chain_width:.2f} nm")
print(f"sublayer separation h = {height:.2f} nm")
print(f"wide ribbon: {n_wide} chains, width = {width_wide:.2f} nm")
print(f"narrow ribbon: {n_narrow} chains, width = {width_narrow:.2f} nm")
print("TWO-HOPPING MODEL")
print(f"|t2/t1| = {abs(t2 / t1):.3f} (threshold 2)")
print(f"largest decay ratio r, at k=0 = {r0:.4f}")
print(f"bulk gap 2(|t2|-2|t1|) = {2 * (t2 - 2 * abs(t1)):.2f} eV")
print(f"weight on outer chain, k=0 = {weights[i_zero, 0]:.4f}")
print(f"weight on second chain, k=0 = {weights[i_zero, 1]:.4f}")
print(f"weight on outer chain, k=pi/a = {weights[0, 0]:.4f}")
print(f"density decay length, k=0 = {depth:.3f} nm")
print(f"largest |E| of edge pair, wide = {largest_zero:.2e} eV")
print(f"|E| at k=0, narrow ribbon = {pair_energy[n_narrow]:.5f} eV")
print(f"full pair splitting, narrow = {2 * pair_energy[n_narrow]:.5f} eV")
print(f"band start for |t2|=|t1|: ka/pi = {2*np.arccos(0.5)/np.pi:.4f}")
print(f"band start for |t2|=1.7|t1|: ka/pi = {2*np.arccos(.85)/np.pi:.4f}")
print(f"marginal case |t2|=2|t1|, wide: |E| = {marginal:.4f} eV")
print(f"edge atoms capped: lowest |E| at k=0 = {capped_lowest:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"thermal energy at 300 K = {thermal:.4f} eV")
print(f"first-order t4 shift at k=0 = {-8 * t1 * t4 / t2:.4f} eV")
print(f"five-hopping edge level at k=0 = {edge_band[i_zero]:.4f} eV")
print(f"five-hopping edge level at k=pi/a = {abs(edge_band[0]):.4f} eV")
print(f"five-hopping edge band width = {full_width:.4f} eV")
print(f"largest edge velocity = {velocity:.2e} cm/s")
print(f"residue with t3, t5 but no t4 = {flat_residue:.1e} eV")
print(f"five-hopping valence top = {valence_top:.3f} eV")
print(f"five-hopping conduction bottom = {conduction_bottom:.3f} eV")
print(f"five-hopping ribbon gap = {conduction_bottom - valence_top:.3f} eV")
print(f"assumed edge-site potential = {edge_potential:.2f} eV")
print(f"its shift at k=0 = {edge_potential_level(edge_potential, 0):.4f} eV")
print(f"its shift at k=pi/a = "
      f"{edge_potential_level(edge_potential, np.pi):.4f} eV")
print(f"assumed unscreened gate field = {field_mv_cm:.1f} MV/cm")
print(f"its shift of each edge at k=0 = +/-{field_shift:.5f} eV")
print(f"assumed on-site repulsion U = {repulsion:.1f} eV")
print(f"zone-averaged outer-chain weight = {density[0]:.4f}")
print(f"mean-field spin splitting, k=0 = {splitting[i_zero]:.3f} eV")
print(f"mean-field spin splitting, k=pi/a = {splitting[0]:.3f} eV")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values)
in-chain hopping t1 = -1.20 eV
interchain hopping t2 = 3.70 eV
longer hoppings t3, t4, t5 = -0.20, -0.10, -0.05 eV
edge period a = 0.33 nm
chain spacing = 0.22 nm
in-plane chain width = 0.15 nm
sublayer separation h = 0.21 nm
wide ribbon: 46 chains, width = 10.05 nm
narrow ribbon: 12 chains, width = 2.57 nm
TWO-HOPPING MODEL
|t2/t1| = 3.083 (threshold 2)
largest decay ratio r, at k=0 = 0.6486
bulk gap 2(|t2|-2|t1|) = 2.60 eV
weight on outer chain, k=0 = 0.5793
weight on second chain, k=0 = 0.2437
weight on outer chain, k=pi/a = 1.0000
density decay length, k=0 = 0.254 nm
largest |E| of edge pair, wide = 4.83e-09 eV
|E| at k=0, narrow ribbon = 0.01189 eV
full pair splitting, narrow = 0.02378 eV
band start for |t2|=|t1|: ka/pi = 0.6667
band start for |t2|=1.7|t1|: ka/pi = 0.3532
marginal case |t2|=2|t1|, wide: |E| = 0.0811 eV
edge atoms capped: lowest |E| at k=0 = 1.3146 eV
NEGLECTED EFFECTS
thermal energy at 300 K = 0.0259 eV
first-order t4 shift at k=0 = -0.2595 eV
five-hopping edge level at k=0 = -0.2858 eV
five-hopping edge level at k=pi/a = 0.0000 eV
five-hopping edge band width = 0.2858 eV
largest edge velocity = 7.16e+06 cm/s
residue with t3, t5 but no t4 = 5.3e-07 eV
five-hopping valence top = -1.270 eV
five-hopping conduction bottom = 0.473 eV
five-hopping ribbon gap = 1.743 eV
assumed edge-site potential = 0.20 eV
its shift at k=0 = 0.1157 eV
its shift at k=pi/a = 0.2000 eV
assumed unscreened gate field = 1.0 MV/cm
its shift of each edge at k=0 = +/-0.00428 eV
assumed on-site repulsion U = 1.0 eV
zone-averaged outer-chain weight = 0.7896
mean-field spin splitting, k=0 = 0.498 eV
mean-field spin splitting, k=pi/a = 0.790 eV
every check passed
```
